**Unpolarized vector imaging through a uniform retarder**

For unpolarized light at every source point and a scalar mask, a lossless retarder with one Jones matrix U across the pupil leaves the vector image |E|² unchanged. The program rotates the pupil fields into their image-side directions, averages over linear polarizations sent through the plate, and compares the result with a kernel sum that contains no plate. For a defocused hole array and eight random retarders, the largest difference is 5.4e-15 of the mean intensity. It also asserts the two-beam contrast and displacement formulas, where theta is the beam angle, delta the retardance, P the degree of polarization along the lines and eta the retardance difference between the beams. In the 193 nm immersion example the unpolarized contrast is 0.445 with and without a 12 nm CaF2 retarder, while the contrast for light polarized along the lines falls from 0.999 to 0.957. Further assertions show that the image does change for a retarder with radial axis, for an azimuthally polarized source, and for polarization aberration in front of the plate. The remaining output sizes neglected effects for stated, partly rough inputs. Some values depend on the source sampling. The hole-array changes for the radial axis, the azimuthal source and the oblique mask field (0.7651, 0.0415 and 2.5e-04) hold for 24 points per source ring, and approach 0.76, 0.037 and 2.8e-04 with finer sampling. The finite-pole contrast of 0.439 holds for 17 equally weighted points per pole, while a uniformly filled pole gives 0.440.

## Check in Python

```python
"""
Result under test: for unpolarized light at every source point and a scalar
mask, one unitary Jones matrix U common to the whole pupil leaves the vector
image |E|^2 unchanged.  The image is then the pair sum with the kernel
  K = [c + c' + g + g^2/((1+c)(1+c'))]/2,
c, c' = cosines of the image-side ray angles, g = dot product of the
transverse direction cosines.  For two beams at +-theta, K = cos(theta)^2.
Symbols: f = pupil position in units of NA, s = source position in the same
units, delta = retardance, alpha = axis angle from x, p = pitch (lines run
along y), P = degree of polarization along y, eta = retardance difference
between the two beams.  Lengths in nm, angles in rad unless labelled.
"""
import numpy as np
from scipy.spatial.transform import Rotation

wavelength, NA, n_water, n_resist = 193.0, 1.35, 1.44, 1.70
reduction, pitch, mask_transmission = 4.0, 90.0, 0.06
biref_nm_per_cm, plate_cm, n_plate = 3.0, 4.0, 1.5
delta = 2 * np.pi * biref_nm_per_cm * plate_cm / wavelength
ONE = np.eye(2)


def retarder(ret, axis):
    c, s = np.cos(axis), np.sin(axis)
    turn = np.array([[c, -s], [s, c]])
    return turn @ np.diag(np.exp([-0.5j * ret, 0.5j * ret])) @ turn.T


def ray_matrix(sines):
    """Rotate the pupil field (Ex, Ey, 0) with its ray, without twist."""
    size = np.hypot(*sines)
    if size < 1e-14:
        return np.eye(3)[:, :2]
    angle = np.arcsin(size)
    vector = angle * np.array([-sines[1], sines[0], 0.0]) / size
    return Rotation.from_rotvec(vector).as_matrix()[:, :2]


def build(sources, orders, index=n_water):
    """Orders: list of (pupil shift, amplitude). Keep those inside the pupil."""
    system = []
    for s in sources:
        beams = []
        for shift, amp in orders:
            f = np.array(s) + np.array(shift)
            if np.hypot(*f) > 1:
                continue
            r = NA * f / index
            cos_image = np.sqrt(1 - r @ r)
            cos_mask = np.sqrt(1 - (NA / reduction)**2 * (f @ f))
            q = 2 * np.pi * index / wavelength * np.array([*r, cos_image])
            beams.append((f, amp * np.sqrt(cos_mask / cos_image),
                          ray_matrix(r), q, r, cos_image))
        system.append((np.array(s), beams))
    return system


# A rotating linear polarization, averaged over its angles, is unpolarized.
angles = np.arange(5) * np.pi / 5
UNPOLARIZED = np.column_stack([np.cos(angles), np.sin(angles)]) / np.sqrt(5)


def partly_polarized(P):
    return np.diag(np.sqrt([(1 - P) / 2, (1 + P) / 2]))


def image(system, points, jones=lambda f, s: ONE,
          states=lambda s: UNPOLARIZED):
    total = np.zeros(len(points))
    for s, beams in system:
        field = 0
        for f, amp, M, q, r, c in beams:
            vectors = M @ jones(f, s) @ states(s).T
            field = field + amp * np.exp(1j * points @ q)[:, None, None] * vectors
        total += np.sum(np.abs(field)**2, axis=(1, 2))
    return total / len(system)


def kernel_image(system, points):
    total = np.zeros(len(points))
    for s, beams in system:
        for _, a1, _, q1, r1, c1 in beams:
            for _, a2, _, q2, r2, c2 in beams:
                g = r1 @ r2
                K = 0.5 * (c1 + c2 + g + g*g / ((1 + c1) * (1 + c2)))
                total += a1 * a2 * K * np.cos(points @ (q1 - q2))
    return total / len(system)


def change(new, old):
    return np.max(np.abs(new - old)) / np.mean(old)


# ---- General test: defocused array of rectangular holes, annular source ----
px, py = 140.0, 160.0
hole_orders = [((m * wavelength / (px * NA), n * wavelength / (py * NA)),
                0.25 * np.sinc(m / 2) * np.sinc(n / 2))
               for m in range(-2, 3) for n in range(-2, 3)]
annulus = [(rad * np.cos(t), rad * np.sin(t)) for rad in (0.65, 0.85)
           for t in np.arange(24) * 2 * np.pi / 24]
holes = build(annulus, hole_orders)
gx, gy = np.meshgrid(np.arange(12) * px / 12, np.arange(12) * py / 12)
hole_points = np.column_stack([gx.ravel(), gy.ravel(), np.full(gx.size, 60.0)])
plain = kernel_image(holes, hole_points)
rng = np.random.default_rng(4)
worst = 0.0
for trial in range(8):
    # Two successive plates also produce elliptical retarders.
    U = (retarder(*rng.uniform(0, 2 * np.pi, 2))
         @ retarder(*rng.uniform(0, 2 * np.pi, 2)))
    worst = max(worst, change(image(holes, hole_points, lambda f, s: U), plain))
assert worst < 1e-11

quarter = retarder(np.pi / 2, np.pi / 4)


def lens(f):
    """An arbitrary smooth polarization aberration, with loss."""
    return ONE + 0.2 * np.array([[np.sin(3 * f[0]), 1j * f[0] * f[1]],
                                 [f[1], np.cos(2 * f[1])]])


lens_only = image(holes, hole_points, lambda f, s: lens(f))
after = change(image(holes, hole_points, lambda f, s: lens(f) @ quarter), lens_only)
before = change(image(holes, hole_points, lambda f, s: quarter @ lens(f)), lens_only)
assert after < 1e-11 and before > 1e-3

radial = change(image(holes, hole_points, lambda f, s:
                      retarder(np.pi / 2, np.arctan2(f[1], f[0]))), plain)
assert radial > 1e-3


def azimuthal(s):
    return np.array([[-s[1], s[0]]]) / np.hypot(*s)


mean_C = sum(azimuthal(np.array(s)).T @ azimuthal(np.array(s))
             for s in annulus) / len(annulus)
assert np.allclose(mean_C, ONE / 2)
azi_plain = image(holes, hole_points, states=azimuthal)
azi_change = change(image(holes, hole_points, lambda f, s: quarter, azimuthal),
                    azi_plain)
assert azi_change > 1e-3

# ---- Worked example: lines and spaces, symmetric dipole ----
t = np.sqrt(mask_transmission)
a0, a1 = (1 - t) / 2, (1 + t) / np.pi
half = wavelength / (2 * pitch * NA)
line_orders = [((0, 0), a0), ((2 * half, 0), a1), ((-2 * half, 0), a1)]
dipole = [(half, 0), (-half, 0)]
lines = build(dipole, line_orders)
assert all(len(beams) == 2 for _, beams in lines)
x = np.arange(64) * pitch / 64
line_points = np.column_stack([x, 0 * x, 0 * x])


def fringe(intensity):
    """Contrast and displacement of the fundamental fringe."""
    c = np.fft.fft(intensity)
    return 2 * abs(c[1]) / c[0].real, -np.angle(c[1]) * pitch / (2 * np.pi)


def line_fringe(jones=lambda f, s: ONE, P=0.0, system=lines):
    return fringe(image(system, line_points, jones,
                        lambda s: partly_polarized(P)))


sin_t = wavelength / (2 * pitch * n_water)
theta = np.arcsin(sin_t)
cos2, sin2 = np.cos(theta)**2, sin_t**2
balance = 2 * a0 * a1 / (a0**2 + a1**2)
plate = retarder(delta, np.pi / 4)
V_without = line_fringe()[0]
V_with = line_fringe(lambda f, s: plate)[0]
assert abs(V_without - balance * cos2) < 1e-12
assert abs(V_with - V_without) < 1e-12
line_change = change(image(lines, line_points, lambda f, s: plate),
                     image(lines, line_points))
assert line_change < 1e-12
pol_without = line_fringe(P=1.0)[0]
pol_with = line_fringe(lambda f, s: plate, 1.0)[0]
for P in (0.02, 0.4, 1.0):
    for alpha in (0.0, 0.3, np.pi / 4):
        U = retarder(delta, alpha)
        law = balance * (cos2 + P * sin2 * (np.cos(2*alpha)**2
                         + np.sin(2*alpha)**2 * np.cos(delta)))
        assert abs(line_fringe(lambda f, s: U, P)[0] - law) < 1e-12

# ---- Sizes of neglected effects ----
source_P, mask_P, variation_nm = 0.02, 0.05, 1.0
source_loss = line_fringe(P=source_P)[0] - line_fringe(lambda f, s: plate, source_P)[0]
mask_loss = line_fringe(P=mask_P)[0] - line_fringe(lambda f, s: plate, mask_P)[0]
eta = 2 * np.pi * variation_nm / wavelength


def uneven(f):
    return retarder(eta if f[0] > 0 else 0.0, 0.0)


shift_uneven = line_fringe(lambda f, s: retarder(delta, 0) @ uneven(f))[1]
shift_before = line_fringe(lambda f, s: plate @ uneven(f))[1]
shift_after = line_fringe(lambda f, s: uneven(f) @ plate)[1]
slope = np.tan(theta)**2 * np.tan(eta / 2)
assert abs(shift_uneven + pitch / (2*np.pi) * np.arctan(slope)) < 1e-10
assert abs(shift_before + pitch / (2*np.pi)
           * np.arctan(slope * np.cos(delta))) < 1e-10
assert abs(shift_after - shift_uneven) < 1e-10

# Interference between plate faces: fully coherent bound over optical thickness.
face_R, bandwidth_nm = 0.005, 0.0003
phase = np.linspace(0, 2 * np.pi, 20001)
finesse_factor = 4 * face_R / (1 - face_R)**2
T1 = 1 / (1 + finesse_factor * np.sin(phase / 2)**2)
T2 = 1 / (1 + finesse_factor * np.sin(phase / 2 + delta)**2)
best = np.argmax(np.abs(T1 - T2) / (T1 + T2))
face_P = abs(T1[best] - T2[best]) / (T1[best] + T2[best])
assert abs(face_P / (2 * face_R * np.sin(delta)) - 1) < 0.03
lossy = np.diag(np.sqrt([min(T1[best], T2[best]), max(T1[best], T2[best])]))
face_change = line_fringe(lambda f, s: lossy)[0] - V_without
assert abs(face_change - balance * sin2 * face_P) < 1e-12
coherence_cm = wavelength**2 / bandwidth_nm * 1e-7
round_trip_cm = 2 * n_plate * plate_cm


# A mask passing the tangential field makes the pupil Jones vector depend on f.
def oblique(f, s):
    into_pupil = np.linalg.inv(ray_matrix(NA * f / reduction)[:2])
    return into_pupil @ ray_matrix(NA * s / reduction)[:2]


assert all(np.allclose(oblique(b[0], s), ONE) for s, beams in lines for b in beams)
pole_radius = 0.1
offsets = [(0.0, 0.0)] + [(r * np.cos(a), r * np.sin(a))
           for r in (pole_radius / 2, pole_radius)
           for a in np.arange(8) * np.pi / 4]
poles = build([(side * half + dx, dy) for side in (1, -1) for dx, dy in offsets],
              line_orders)
V_poles = line_fringe(system=poles)[0]
assert abs(line_fringe(lambda f, s: plate, system=poles)[0] - V_poles) < 1e-12
oblique_poles = change(
    image(poles, line_points, lambda f, s: plate @ oblique(f, s)),
    image(poles, line_points, oblique))
oblique_holes = change(
    image(holes, hole_points, lambda f, s: plate @ oblique(f, s)),
    image(holes, hole_points, oblique))

# Refraction into resist, without substrate reflection or absorption.
sin_r = wavelength / (2 * pitch * n_resist)
cw, cr = np.cos(theta), np.sqrt(1 - sin_r**2)
ts = 2 * n_water * cw / (n_water * cw + n_resist * cr)
tp = 2 * n_water * cw / (n_resist * cw + n_water * cr)
film = build(dipole, line_orders, n_resist)
entry = np.diag([tp, ts])
V_resist = line_fringe(lambda f, s: entry, system=film)[0]
assert abs(line_fringe(lambda f, s: entry @ plate, system=film)[0] - V_resist) < 1e-12
law = balance * (ts**2 + tp**2 * (1 - 2 * sin_r**2)) / (ts**2 + tp**2)
assert abs(V_resist - law) < 1e-12


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Wavelength", wavelength, "nm", ".0f")
show("Numerical aperture", NA, "", ".2f")
show("Water index", n_water, "", ".2f")
show("Line pitch", pitch, "nm", ".0f")
show("Mask background intensity transmission", 100*mask_transmission, "%", ".0f")
show("CaF2 [110] birefringence, rough input", biref_nm_per_cm, "nm/cm", ".0f")
show("Plate thickness", plate_cm, "cm", ".0f")
show("Plate retardance as path", biref_nm_per_cm * plate_cm, "nm", ".0f")
show("Plate retardance as angle", np.degrees(delta), "deg", ".2f")
show("Dipole pole position / NA", half)
show("Zero-order amplitude a0", a0)
show("First-order amplitude a1", a1)
show("Beam balance B", balance, "", ".5f")
show("Sine of beam angle in water", sin_t)
show("Beam angle in water", np.degrees(theta), "deg", ".2f")
show("cos^2(theta)", cos2)
show("sin^2(theta)", sin2)
show("Unpolarized contrast without plate", V_without, "", ".5f")
show("Unpolarized contrast with plate", V_with, "", ".5f")
show("Line image change / mean, unpolarized", line_change, "", ".1e")
show("Contrast polarized along lines, no plate", pol_without, "", ".5f")
show("Contrast polarized along lines, with plate", pol_with, "", ".5f")
show("Hole pitch x", px, "nm", ".0f")
show("Hole pitch y", py, "nm", ".0f")
show("Hole-array defocus", hole_points[0, 2], "nm", ".0f")
show("Hole image, largest change / mean, 8 random retarders", worst, "", ".1e")
show("Quarter-wave before lens aberration, change / mean", after, "", ".1e")
show("Quarter-wave after lens aberration, change / mean", before)
show("Quarter-wave with radial axis, change / mean", radial)
show("Azimuthal source, quarter-wave, change / mean", azi_change)
show("Assumed source degree of polarization", source_P, "", ".2f")
show("Contrast loss by plate, polarized source part", source_loss, "", ".5f")
show("Assumed mask-induced degree of polarization", mask_P, "", ".2f")
show("Contrast loss by plate, mask polarization", mask_loss, "", ".5f")
show("Assumed retardance difference between beams", variation_nm, "nm", ".1f")
show("Fringe displacement, uneven plate", shift_uneven, "nm")
show("Fringe displacement, unevenness before 45-deg plate", shift_before, "nm")
show("Fringe displacement, unevenness after 45-deg plate", shift_after, "nm")
show("Assumed plate-face reflectance", 100 * face_R, "%", ".1f")
show("Assumed laser bandwidth", 1000 * bandwidth_nm, "pm", ".1f")
show("Coherence length, wavelength^2/bandwidth", coherence_cm, "cm", ".1f")
show("Plate round-trip optical path (index 1.5)", round_trip_cm, "cm", ".1f")
show("Face-interference polarization, coherent bound", face_P, "", ".5f")
show("Face-interference contrast change, worst axis", face_change, "", ".5f")
show("Finite pole radius / NA", pole_radius, "", ".1f")
show("Finite-pole contrast", V_poles, "", ".5f")
show("Plate change / mean, oblique mask field, finite poles", oblique_poles, "", ".1e")
show("Plate change / mean, oblique mask field, holes", oblique_holes, "", ".1e")
show("Resist index, rough input", n_resist, "", ".1f")
show("Unpolarized contrast in resist", V_resist, "", ".5f")
print("all tests passed")
```

Printed output:

```
Wavelength: 193 nm
Numerical aperture: 1.35
Water index: 1.44
Line pitch: 90 nm
Mask background intensity transmission: 6 %
CaF2 [110] birefringence, rough input: 3 nm/cm
Plate thickness: 4 cm
Plate retardance as path: 12 nm
Plate retardance as angle: 22.38 deg
Dipole pole position / NA: 0.7942
Zero-order amplitude a0: 0.3775
First-order amplitude a1: 0.3963
Beam balance B: 0.99883
Sine of beam angle in water: 0.7446
Beam angle in water: 48.12 deg
cos^2(theta): 0.4456
sin^2(theta): 0.5544
Unpolarized contrast without plate: 0.44505
Unpolarized contrast with plate: 0.44505
Line image change / mean, unpolarized: 7.7e-16
Contrast polarized along lines, no plate: 0.99883
Contrast polarized along lines, with plate: 0.95710
Hole pitch x: 140 nm
Hole pitch y: 160 nm
Hole-array defocus: 60 nm
Hole image, largest change / mean, 8 random retarders: 5.4e-15
Quarter-wave before lens aberration, change / mean: 6.3e-16
Quarter-wave after lens aberration, change / mean: 0.0576
Quarter-wave with radial axis, change / mean: 0.7651
Azimuthal source, quarter-wave, change / mean: 0.0415
Assumed source degree of polarization: 0.02
Contrast loss by plate, polarized source part: 0.00083
Assumed mask-induced degree of polarization: 0.05
Contrast loss by plate, mask polarization: 0.00209
Assumed retardance difference between beams: 1.0 nm
Fringe displacement, uneven plate: -0.2901 nm
Fringe displacement, unevenness before 45-deg plate: -0.2683 nm
Fringe displacement, unevenness after 45-deg plate: -0.2901 nm
Assumed plate-face reflectance: 0.5 %
Assumed laser bandwidth: 0.3 pm
Coherence length, wavelength^2/bandwidth: 12.4 cm
Plate round-trip optical path (index 1.5): 12.0 cm
Face-interference polarization, coherent bound: 0.00381
Face-interference contrast change, worst axis: 0.00211
Finite pole radius / NA: 0.1
Finite-pole contrast: 0.43911
Plate change / mean, oblique mask field, finite poles: 9.8e-07
Plate change / mean, oblique mask field, holes: 2.5e-04
Resist index, rough input: 1.7
Unpolarized contrast in resist: 0.59654
all tests passed
```
